Breit's Bound g Factor and Hyperfine Factor from Dirac-Coulomb 1s Functions

In the Dirac theory without radiative corrections, an electron in the 1s state of a fixed point charge Ze responds to a weak uniform magnetic field with a g factor below 2, and to the magnetic dipole of the nucleus with a hyperfine splitting larger than the nonrelativistic one. With

γ = √(1 − (Zα)²),

the two results are

g_b = (2/3)(1 + 2γ),

R = 1/[γ(2γ − 1)].

Here g_b is the bound g factor and R is the ratio of the hyperfine energy to the Fermi contact energy, the latter taken with electron g factor 2 and infinite nuclear mass. Both hold at tree level and to first order in the magnetic perturbation. The second also requires a pointlike nuclear dipole and γ > 1/2, that is, Zα < √3/2. Radiative corrections, including the anomalous moment of the electron, are left out, as are nuclear recoil and nuclear size.

The derivation uses ħ = c = 1 and e² = 4πα. The electron has charge −e, with e > 0, and mass m. Without a magnetic field the Hamiltonian is

H₀ = α·p + βm + V(r), V = −Zα/r.

In α·p the symbol α stands for the vector of the three Dirac matrices α_k, which have the Pauli matrices σ_k in their off-diagonal blocks; β is diagonal with entries +1 for the upper and −1 for the lower two components. The symbol α has this matrix meaning wherever it appears in a scalar or vector product, with a Cartesian index, or between ψ† and ψ. As an ordinary number, as in Zα and e² = 4πα, it is the fine-structure constant. With n = r/|r| and a constant, normalized two-component spinor χ, the s₁/₂ states have the form

ψ = (1/√(4π)) ( g(r) χ , i f(r) σ·n χ ).

The radial functions g and f are not to be confused with the number g_b.

To separate the equation, σ·p = −iσ·∇ must act on both components. On the upper one it gives

σ·p gχ = −i g′ σ·n χ.

For the lower one, the product rule for Pauli matrices gives (σ·∇)(σ·n f) = ∇·(n f) + iσ·[∇×(n f)]. The curl of a radial field vanishes and its divergence is f′ + 2f/r, so that

σ·p (i f σ·n χ) = (f′ + 2f/r) χ.

The two rows of H₀ψ = Eψ therefore become

f′ + 2f/r = (E − V − m) g,
−g′ = (E − V + m) f.

For the lowest state, try two proportional functions without nodes,

g = N r^(γ−1) e^(−λr), f = ηg,

where γ is at first an unknown exponent. Since −g′/g = λ + (1 − γ)/r, the second radial equation requires

λ = η(E + m), 1 − γ = ηZα.

Since f′ + 2f/r = η[(1 + γ)/r − λ]g, the first requires

ηλ = m − E, η(1 + γ) = Zα.

Multiplying the two relations that contain γ gives 1 − γ² = (Zα)². The positive root is the regular solution, and it fixes γ as defined above. Dividing the same relations gives η² = (1 − γ)/(1 + γ). Eliminating λ gives m − E = η²(E + m), hence

E = m(1 − η²)/(1 + η²) = γm,
λ = ηm(1 + γ) = Zαm.

The normalization is ∫r²(g² + f²)dr = 1; all radial integrals run from 0 to ∞. Because 1 + η² = 2/(1 + γ), the large component carries the probability

∫r²g² dr = (1 + γ)/2.

The normalized radial distribution is proportional to r^(2γ)e^(−2λr), so its moments are ratios of gamma functions:

⟨r^k⟩ = Γ(2γ + 1 + k) / [Γ(2γ + 1)(2λ)^k].

A vector potential A enters through p → p + eA, because the charge is −e. The perturbation is thus H′ = eα·A, and its matrix elements need the combination ψ†αψ. The cross terms between upper and lower components give, for Cartesian component k,

4π ψ†α_kψ = i g f χ†[σ_k, σ·n]χ.

The commutator is [σ_k, σ·n] = 2i(n×σ)_k. The two factors of i produce a minus sign, which reverses the cross product:

4π ψ†αψ = 2gf χ†(σ×n)χ.

Both magnetic problems involve r×α multiplied by some radial weight w(r). Here

n×(σ×n) = σ − n(n·σ),

and the angular average of n_i n_j is δ_ij/3, so the average of this expression is (2/3)σ. The angular integral of 1/(4π) is one, the volume element supplies r², and the lever arm supplies another r. Within the 1s doublet,

w(r) r×α → (4/3) σ ∫r³ w g f dr.

The arrow means that both sides have the same matrix elements between the spinors χ. In the same sense J → σ/2 in this doublet. The operator σ·n commutes with the full angular momentum L + σ/2, though not with σ/2 alone, and L gives zero on an s function, so J acting on either component amounts to σ/2 acting on χ.

For a uniform field take A = B×r/2. The cyclic property of the triple product gives α·(B×r) = B·(r×α), so w = 1 and

H′ → (2e/3) I B·σ, I = ∫r³ g f dr.

By definition the same energy is g_b μ_B B·J, with μ_B = e/(2m), which equals (g_b e/4m) B·σ. Comparing coefficients,

g_b = (8m/3) I.

With f = ηg, the integral is η times the large-component probability times ⟨r⟩. Using η(1 + γ) = Zα and ⟨r⟩ = (2γ + 1)/(2λ),

I = η[(1 + γ)/2]⟨r⟩ = (Zα/2)(2γ + 1)/(2Zαm) = (1 + 2γ)/(4m).

Multiplication by 8m/3 gives g_b = (2/3)(1 + 2γ).

The physical origin of the reduction can be read from an identity that does not use the Coulomb form of V. Let G = rg and F = rf. The radial equations become

G′ = G/r − (E − V + m)F,
F′ = −F/r + (E − V − m)G.

Multiply the first by G and the second by F and add. The energy and the potential cancel in the cross terms:

GG′ + FF′ = (G² − F²)/r − 2mGF.

Now multiply by r and integrate. On the left stands half of r times the derivative of G² + F². Integration by parts gives −1/2, since the boundary terms vanish for a bound state and G² + F² is normalized to one. On the right, ∫(G² − F²)dr is ⟨β⟩ and ∫rGF dr is I. Therefore

2mI = ⟨β⟩ + 1/2,
g_b = (2/3)(1 + 2⟨β⟩) = 2 − (8/3)P.

Here P = ∫F²dr is the probability in the small component, and ⟨β⟩ = 1 − 2P. This holds for a bound s₁/₂ state in any central electrostatic potential for which the boundary terms vanish. The reduction of g_b is thus set by the weight of the small component. In the Coulomb field ⟨β⟩ = (1 − η²)/(1 + η²) = γ, which equals E/m as well, as the virial theorem requires for every bound state in a Coulomb field.

A screened field separates these two quantities. For Z = 50 and V = −(Zα/r)exp(−0.3 Zαm r), numerical diagonalization of the radial equations gives E/m = 0.9636 but ⟨β⟩ = 0.9375. The integral I yields g_b = 1.9167, in agreement with the value from ⟨β⟩. Putting E/m in place of ⟨β⟩ would give 1.9515. The binding energy alone therefore does not determine the bound g factor.

For the hyperfine energy, the nucleus has a point magnetic moment μ with vector potential

A = μ×r/(4πr³).

The triple product now gives eα·A = (e/4π) μ·(r×α)/r³, so w = r⁻³ and

H′ → (e/3π) K μ·σ, K = ∫g f dr.

Here μ remains an operator on the nuclear spin. The angular structure is the same as for a contact interaction, and relativity changes the coefficient K. Since g² = r⁻²(r²g²), this coefficient needs the moment k = −2:

K = η[(1 + γ)/2]⟨r⁻²⟩ = (Zα/2)(2λ)² Γ(2γ − 1)/Γ(2γ + 1).

The recursion Γ(2γ + 1) = 2γ(2γ − 1)Γ(2γ − 1) then gives

K = Zα λ²/[γ(2γ − 1)] = (Zα)³m²/[γ(2γ − 1)].

It remains to show that (Zα)³m² is the contact value, and this is where the nonrelativistic reduction enters. For weak binding, E − V + m may be replaced by 2m over nearly all of the atom, and the second radial equation becomes

f = −g′/(2m).

The replacement fails at distances of order Zα/m, where |V| is comparable to m. The atom has size 1/(Zαm), so this region covers a fraction of order (Zα)² of the radial range. Outside it the relative error of the replacement falls off only as Zα/(2mr), so with the Schrödinger function held fixed the relative error in K is of order (Zα)² ln[1/(Zα)²]. This still vanishes in the limit Zα → 0; in the exact R the logarithm is cancelled by the relativistic change of g. To leading order g is normalized by ∫r²g²dr = 1. Integration by parts then gives

I = −(1/4m)∫r³(g²)′dr = 3/(4m),
K = −(1/4m)∫(g²)′dr = g(0)²/(4m).

The first line yields g_b = 2 for every nonrelativistic s state. This is the free Dirac value, obtained here from the interference of large and small components. In the second line the integrand is a total derivative, so an integral over all space reduces to the density at the nucleus. With |ψ(0)|² = g(0)²/(4π), the hyperfine operator becomes

(e/3π) K μ·σ = (e/3m)|ψ(0)|² μ·σ = −(2/3) μ_e·μ |ψ(0)|²,

where μ_e = −(e/2m)σ is the electron moment. This is the Fermi contact interaction, with its sign and its factor 2/3. The Schrödinger 1s function g = 2(Zαm)^(3/2) e^(−Zαmr) has g(0)² = 4(Zαm)³, so that

K_contact = (Zα)³m².

Dividing K by K_contact gives R = 1/[γ(2γ − 1)]. The operator μ·σ is common to both, so the factor is the same for every nuclear spin.

For small x = (Zα)², the square root is γ = 1 − x/2 − x²/8 − …, and therefore

g_b = 2 − 2x/3 − x²/6 − ….

For the hyperfine factor it helps to write γ(2γ − 1) = 2γ² − γ = 2(1 − x) − γ, which is 1 − 3x/2 + x²/8 + …. Its inverse has the second-order coefficient (3/2)² − 1/8 = 17/8, so

R = 1 + 3x/2 + 17x²/8 + ….

The corrections have opposite signs because the two integrals weight the same product gf differently. The factor r³ in I favours the outer part of the atom. In K that factor is absent, and the integrand behaves near the nucleus as r^(2γ−2), which is singular for γ < 1, whereas the Schrödinger integrand is finite there.

The same power sets the limit of validity. Near the origin, with dr = r d(ln r), the contribution to K per unit of ln r is proportional to r^(2γ−1). It dies out toward the nucleus if γ > 1/2 and grows if γ < 1/2; at γ = 1/2 it is constant and the integral diverges logarithmically. Moving inward by ten units of ln r multiplies the contribution of a shell by e^(10(1−2γ)). Direct integration gives the ratio 2.718 at γ = 0.45 and 0.368 at γ = 0.55, as this predicts. The critical coupling is Zα = √3/2 ≈ 0.866, and the largest integer charge with a finite K is Z = 118. Close to this limit the result depends strongly on the shortest distances, where a point dipole is no longer an adequate description of a nucleus. The integral I has no such divergence: as γ → 1/2, g_b tends smoothly to 4/3.

As a worked example, take a model one-electron ion with Z = 50. Then

Zα = 50/137.036 = 0.36487,
γ = √(1 − 0.36487²) = 0.93106,
η = 0.36487/1.93106 = 0.18895.

The small component has probability P = (1 − γ)/2 = 0.03447. The g factor follows in two ways:

g_b = (2/3)(1 + 2 × 0.93106) = 1.9081,
g_b = 2 − (8/3) × 0.03447 = 1.9081.

A small-component probability of 3.4% thus lowers the g factor by 4.6% relative to 2. For the hyperfine factor,

R = 1/(0.93106 × 0.86212) = 1.2458.

Diagonalization of the radial equations, which does not use the closed 1s functions, gives mI = 0.71553 and K/m² = 0.060515. The first gives g_b = (8/3) × 0.71553 = 1.9081. The second, divided by (Zα)³ = 0.048574, gives R = 1.2458. Three-dimensional integration with the full four-component spinors confirms both formulas at five charges from Z = 1 to Z = 80.

Suppose first that the nucleus has no spin and the ion is in a field of 1 T. The levels m_j = ±1/2 are separated by g_b μ_B B. With a g factor of 2 the separation would correspond to 27.99 GHz, so the bound value is

27.99 GHz × 1.9081/2 = 26.7 GHz,

or 110 μeV. The free-electron anomaly, a relative effect of roughly one part in a thousand, is not included.

Now remove the field and give the nucleus spin 1/2 and a moment of one nuclear magneton μ_N. The moment operator is μ = μ_N σ_N, where σ_N are the Pauli matrices of the nuclear spin. The product σ_N·σ equals 1 in the triplet F = 1 and −3 in the singlet F = 0, so the splitting is four times the coefficient of σ_N·σ. In SI units the contact value is

ΔE_contact = (8/3) μ₀ μ_B μ_N |ψ(0)|², |ψ(0)|² = Z³/(πa₀³),

with a₀ the Bohr radius. This corresponds to 63.61 THz. The Dirac value is

63.61 THz × 1.2458 = 79.2 THz,

or 0.328 eV, with F = 1 above F = 0 because the chosen moment is positive. It is the splitting of a pointlike, infinitely heavy nucleus; spreading the charge and the magnetization over a finite volume alters the integrand at just the distances where it is largest. A uniformly charged and magnetized sphere of radius 6 fm lowers R to about 1.22 and the splitting to about 77 THz, a shift of 2%, while g_b changes by only about 10⁻⁵.

The distances involved can be made definite. In units of a₀/Z, half of I is collected within r = 1.77, but half of K within r = 0.280. For the nonrelativistic K, whose integrand is proportional to e^(−2r) in these units, the half radius would be (ln 2)/2 = 0.347. Relativity therefore draws the hyperfine integral inward as well as enlarging it.

The two factors also depart from their nonrelativistic values at different rates. At Z = 1, g_b = 1.999964 and R = 1.000080, so the relative changes are −1.8 × 10⁻⁵ and 8.0 × 10⁻⁵. At Z = 80 the g factor has fallen to 1.749, which is 13% below 2, while the hyperfine factor has risen to 1.974, nearly doubling the contact energy for a point nucleus; a uniform sphere of radius 7 fm brings it down to about 1.76. The first change has the relative size 4P/3 and reaches only one third at γ = 1/2; the second grows without bound as γ approaches 1/2.

Computed values

```
Inverse fine-structure constant: 137.035999 (dimensionless)
Table: Z, gamma, g, hyperfine factor (all dimensionless)
    1  0.999973  1.999964  1.000080
   10  0.997334  1.996445  1.008048
   30  0.975743  1.967657  1.077116
   50  0.931059  1.908079  1.245821
   80  0.811906  1.749208  1.974425
Example nuclear charge Z: 50 (dimensionless)
Z alpha: 0.364868 (dimensionless)
gamma: 0.931059 (dimensionless)
eta = f/g: 0.188947 (dimensionless)
Small-component probability: 0.034470 (dimensionless)
E/m from diagonalization: 0.931059 (dimensionless)
<beta> from diagonalization: 0.931059 (dimensionless)
m I from diagonalization: 0.715530 (dimensionless)
K/m^2 from diagonalization: 0.060515 (dimensionless)
(Z alpha)^3: 0.048574 (dimensionless)
g from diagonalization: 1.908079 (dimensionless)
Hyperfine factor from diagonalization: 1.245821 (dimensionless)
Screening constant/(Z alpha m): 0.30 (dimensionless)
Screened E/m: 0.963636 (dimensionless)
Screened <beta>: 0.937512 (dimensionless)
Screened g, from I: 1.916682 (dimensionless)
Screened g, from <beta>: 1.916682 (dimensionless)
Screened g, if E/m replaced <beta>: 1.951514 (dimensionless)
Radius enclosing half of I: 1.7672 Bohr radius/Z
Radius enclosing half of K: 0.2802 Bohr radius/Z
Inner/outer shell ratio, gamma=0.45: 2.7183 (dimensionless)
Inner/outer shell ratio, gamma=0.55: 0.3679 (dimensionless)
Critical Z alpha: 0.866025 (dimensionless)
Largest integer Z with finite K: 118 (dimensionless)
Magnetic field: 1.0 T
Zeeman splitting: 26.7059 GHz
Zeeman splitting for g=2: 27.9925 GHz
Zeeman splitting, converted: 110.447 micro-eV
Nuclear moment: 1.0 nuclear magneton
Contact hyperfine splitting: 63.6071 THz
Dirac hyperfine splitting: 79.2430 THz
Dirac hyperfine splitting, converted: 0.32772 eV
```
